# Hard-wall electron level of a 5 nm InGaAs fin with nonparabolicity: a numerical check

```python
"""Lowest electron level of a hard-wall fin with Kane dispersion.

Result under test: with E(1 + alpha E) = hbar^2 k^2 / 2m and a conduction
envelope that vanishes at both walls of a fin of width W,
    E1 = (sqrt(1 + 4 alpha g) - 1) / (2 alpha),  g = hbar^2 pi^2 / (2 m W^2),
and the parabolic level g exceeds E1 by the fraction alpha*E1.
m: band-edge mass; alpha: nonparabolicity (1/eV); energies in eV from the
conduction edge of the fin; lengths in nm. P couples the conduction envelope u
to the valence envelope v in an equivalent two-component Hamiltonian.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

# Inputs: rough room-temperature values for In0.53Ga0.47As and Al2O3
width, gap, mass, split_off = 5.0, 0.74, 0.041, 0.33
wall_ec, wall_gap = 2.5, 6.5
height, sheet_density_cm2, eps_r = 30.0, 3e12, 13.9
gap_cold, gamma_L = 0.80, 0.55
temperature = 300.0

free_coef = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # eV nm^2
coef = free_coef / mass
alpha = (1 - mass)**2 / gap
P = np.sqrt(coef / alpha)                                      # eV nm
wall_ev = wall_ec - wall_gap
kT = const.k * temperature / const.e


def parabolic(w):
    return coef * (np.pi / w)**2


def kane(g, a=alpha):
    return (np.sqrt(1 + 4 * a * g) - 1) / (2 * a)


def two_band(w, n_fin=1000, wall=0.0, ec=0.0, ev=0.0, potential=0.0):
    """Lowest electron state on a staggered grid, u = 0 at the outer ends."""
    h = w / n_fin
    n_wall = int(round(wall / h))
    j = np.arange(1, 2 * (n_fin + 2 * n_wall))
    s = j - 2 * n_wall
    outside = np.where((s < 0) | (s > 2 * n_fin), 1.0, 0.0)
    outside[(s == 0) | (s == 2 * n_fin)] = 0.5
    edge_c = outside * ec
    edge_v = -(1 - outside) / alpha + outside * ev
    diagonal = np.where(j % 2 == 0, edge_c, edge_v) + potential
    coupling = np.full(len(j) - 1, P / h)
    values, vectors = eigh_tridiagonal(
        diagonal, coupling, select='v',
        select_range=(-0.5 / alpha, 1.2 * parabolic(w)))
    return values[0], vectors[:, 0]**2, j, s * h / 2


# Nonparabolicity coefficient from the two-band secular determinant
g, r, G = sp.symbols('g r G', positive=True)
trial = g - (1 - r)**2 / G * g**2
off = sp.sqrt((1 - r) * G * g)
secular = sp.expand(sp.Matrix([[r * g - trial, off],
                               [off, r * g - G - trial]]).det())
for power in (0, 1, 2):
    assert sp.simplify(secular.coeff(g, power)) == 0

# Hard-wall level against diagonalization, several widths
for w in (3.0, 5.0, 8.0, 15.0):
    numeric = two_band(w)[0]
    assert abs(numeric / kane(parabolic(w)) - 1) < 1e-5
    assert abs((parabolic(w) - numeric) / numeric - alpha * numeric) < 1e-5

g1 = parabolic(width)
E1 = kane(g1)
E1_numeric, density, index, position = two_band(width)

# Valence weight and width sensitivity
valence_weight = alpha * E1 / (1 + 2 * alpha * E1)
assert abs(density[index % 2 == 1].sum() - valence_weight) < 1e-4
slope = -2 * g1 / (width * (1 + 2 * alpha * E1))
dw = 0.02
slope_numeric = (two_band(width + dw)[0] - two_band(width - dw)[0]) / (2 * dw)
assert abs(slope_numeric / slope - 1) < 1e-3


# Finite fin height: two-dimensional Hamiltonian on a coarse grid
def gradient(n, length):
    return (np.eye(n + 1, n) - np.eye(n + 1, n, -1)) * (n + 1) / length


def kane_2d(w, hgt):
    return kane(coef * ((np.pi / w)**2 + (np.pi / hgt)**2))


n, test_height = 15, 8.0
grad = np.vstack([np.kron(gradient(n, width), np.eye(n)),
                  np.kron(np.eye(n), gradient(n, test_height))])
H2 = np.block([[np.zeros((n * n, n * n)), P * grad.T],
               [P * grad, -np.eye(len(grad)) / alpha]])
levels = np.linalg.eigvalsh(H2)
# the tolerance covers the discretization error of a 16-interval grid
assert abs(levels[levels > 0][0] / kane_2d(width, test_height) - 1) < 4e-3


# Finite walls: matching conditions
def stiffness_kane(E, ec, ev):
    return np.sqrt((ec - E) / (E - ev)) / P * (E + 1 / alpha)


def finite_kane(ec, ev):
    def mismatch(E):
        k = np.sqrt(E * (1 + alpha * E) / coef)
        return (k * np.sin(k * width / 2)
                - stiffness_kane(E, ec, ev) * np.cos(k * width / 2))
    return brentq(mismatch, 1e-9, E1, xtol=1e-13)


wall_coef = P**2 / wall_gap
wall_mass = free_coef / wall_coef


def stiffness_parabolic(E):
    return np.sqrt((wall_ec - E) / wall_coef) * wall_coef / coef


def mismatch_parabolic(E):
    k = np.sqrt(E / coef)
    return (k * np.sin(k * width / 2)
            - stiffness_parabolic(E) * np.cos(k * width / 2))


E_wall = finite_kane(wall_ec, wall_ev)
E_wall_numeric = two_band(width, wall=4.0, ec=wall_ec, ev=wall_ev)[0]
assert abs(E_wall_numeric / E_wall - 1) < 1e-4
E_wall_par = brentq(mismatch_parabolic, 1e-9, g1, xtol=1e-13)
h, n_wall, n_fin = width / 1000, 800, 1000
half = np.arange(n_fin + 2 * n_wall)
c_half = np.where((half < n_wall) | (half >= n_wall + n_fin), wall_coef, coef)
node = np.arange(1, n_fin + 2 * n_wall)
v_node = np.where((node < n_wall) | (node > n_wall + n_fin), wall_ec, 0.0)
v_node[(node == n_wall) | (node == n_wall + n_fin)] = wall_ec / 2
check = eigh_tridiagonal((c_half[:-1] + c_half[1:]) / h**2 + v_node,
                         -c_half[1:-1] / h**2, eigvals_only=True,
                         select='i', select_range=(0, 0))[0]
assert abs(check / E_wall_par - 1) < 1e-4
assert E_wall_par < E_wall < E1
assert stiffness_parabolic(E_wall) < stiffness_kane(E_wall, wall_ec, wall_ev)
# Only the conduction edge recedes: the hard-wall level is recovered
assert abs(finite_kane(1e10, wall_ev) / E1 - 1) < 1e-4
# Both edges recede equally: a different limit
E_both = finite_kane(1e7, -1e7)
assert E_both < 0.9 * E1


# Three-level Kane model with split-off band and the same band-edge mass
def three_level(k):
    kane_energy = (1 / mass - 1) / (2 / (3 * gap) + 1 / (3 * (gap + split_off)))
    c = np.sqrt(kane_energy * free_coef) * k
    a, b = c * np.sqrt(2 / 3), c * np.sqrt(1 / 3)
    matrix = np.array([[0, a, b], [a, -gap, 0], [b, 0, -gap - split_off]])
    return np.linalg.eigvalsh(matrix)[-1] + free_coef * k**2


assert abs(three_level(1e-3) / (coef * 1e-6) - 1) < 1e-4
E_three = three_level(np.pi / width)

# Channel charge: one Poisson step, potential energy zero at the walls
strength = const.e / (const.epsilon_0 * eps_r) * 1e9 * sheet_density_cm2 * 1e-14
enclosed = np.cumsum(density) - density / 2
step = position[1] - position[0]
field = strength * (0.5 - enclosed)
hartree = np.cumsum(field) * step - field * step / 2 + strength * step / 4
E_charged = two_band(width, potential=hartree)[0]
charge_shift = E_charged - E1_numeric
assert abs(charge_shift / np.sum(density * hartree) - 1) < 0.05
assert abs(hartree[-1]) < 0.01 * hartree.max()

# Cooling: mass proportional to gap
mass_cold = mass * gap_cold / gap
E_cold = kane(free_coef / mass_cold * (np.pi / width)**2,
              (1 - mass_cold)**2 / gap_cold)

over = g1 - E1
print(f"Fin width                              {width:.1f} nm")
print(f"Band gap (rough, 300 K)                {gap:.2f} eV")
print(f"Band-edge mass (rough)                 {mass:.3f} m0")
print(f"hbar^2/(2 m0)                          {free_coef:.5f} eV nm^2")
print(f"hbar^2/(2 m*)                          {coef:.4f} eV nm^2")
print(f"Wave number pi/W                       {np.pi / width:.4f} 1/nm")
print(f"Nonparabolicity alpha                  {alpha:.4f} 1/eV")
print(f"Coupling P                             {P:.4f} eV nm")
print(f"Parabolic level                        {g1:.4f} eV")
print(f"Product alpha*gamma                    {alpha * g1:.4f}")
print(f"Kane level, formula                    {E1:.4f} eV")
print(f"Kane level, diagonalization            {E1_numeric:.4f} eV")
print(f"First-order expansion of Kane level    {g1 * (1 - alpha * g1):.4f} eV")
print(f"Overestimate                           {1e3 * over:.1f} meV")
print(f"Overestimate relative to Kane level    {100 * over / E1:.1f} %")
print(f"Thermal energy kT at 300 K             {1e3 * kT:.2f} meV")
print(f"Overestimate in units of kT            {over / kT:.2f}")
print(f"Boltzmann factor exp(overestimate/kT)  {np.exp(over / kT):.1f}")
print(f"Valence weight of the state            {100 * valence_weight:.1f} %")
print(f"Width sensitivity dE1/dW               {1e3 * slope:.1f} meV/nm")
for w in (3.0, 5.0, 8.0, 10.0, 15.0, 20.0):
    gw, ew = parabolic(w), kane(parabolic(w))
    print(f"W = {w:4.1f} nm: parabolic {gw:.4f} eV, Kane {ew:.4f} eV, "
          f"excess {100 * (gw / ew - 1):.1f} %")
print("Neglected effects for the 5 nm fin (rough inputs):")
print(f"Split-off energy                       {split_off:.2f} eV")
print(f"Three-level Kane model, level          {E_three:.4f} eV")
print(f"Three-level minus simple Kane          {1e3 * (E_three - E1):.1f} meV")
print(f"Wall conduction offset                 {wall_ec:.1f} eV")
print(f"Wall band gap                          {wall_gap:.1f} eV")
print(f"Wall mass implied by the same P        {wall_mass:.3f} m0")
print(f"Finite wall, Kane level                {E_wall:.4f} eV")
print(f"Finite wall, parabolic level           {E_wall_par:.4f} eV")
print(f"Finite wall, parabolic minus Kane      {1e3 * (E_wall_par - E_wall):.1f} meV")
print(f"Finite minus hard wall, Kane           {1e3 * (E_wall - E1):.1f} meV")
print(f"Wall stiffness at that level, Kane     "
      f"{stiffness_kane(E_wall, wall_ec, wall_ev):.3f} 1/nm")
print(f"Wall stiffness there, parabolic        "
      f"{stiffness_parabolic(E_wall):.3f} 1/nm")
print(f"Both wall edges infinitely far, level  {E_both:.4f} eV")
print(f"Fin height                             {height:.0f} nm")
print(f"Shift from finite height               "
      f"{1e3 * (kane_2d(width, height) - E1):.1f} meV")
print(f"Channel sheet density                  {sheet_density_cm2:.1e} 1/cm^2")
print(f"Relative permittivity                  {eps_r:.1f}")
print(f"Charge shift, from wall potential      {1e3 * charge_shift:.1f} meV")
print(f"Band bending, centre above wall        {1e3 * hartree.max():.1f} meV")
print(f"Gap at 77 K (rough)                    {gap_cold:.2f} eV")
print(f"Shift of level on cooling to 77 K      {1e3 * (E_cold - E1):.1f} meV")
print(f"Bulk L valley above Gamma edge         {gamma_L:.2f} eV")
print(f"Bulk L edge above the Kane level       {gamma_L - E1:.3f} eV")
print("every check passed")
```

Running it gives:

```
Fin width                              5.0 nm
Band gap (rough, 300 K)                0.74 eV
Band-edge mass (rough)                 0.041 m0
hbar^2/(2 m0)                          0.03810 eV nm^2
hbar^2/(2 m*)                          0.9293 eV nm^2
Wave number pi/W                       0.6283 1/nm
Nonparabolicity alpha                  1.2428 1/eV
Coupling P                             0.8647 eV nm
Parabolic level                        0.3669 eV
Product alpha*gamma                    0.4559
Kane level, formula                    0.2737 eV
Kane level, diagonalization            0.2737 eV
First-order expansion of Kane level    0.1996 eV
Overestimate                           93.1 meV
Overestimate relative to Kane level    34.0 %
Thermal energy kT at 300 K             25.85 meV
Overestimate in units of kT            3.60
Boltzmann factor exp(overestimate/kT)  36.7
Valence weight of the state            20.2 %
Width sensitivity dE1/dW               -87.3 meV/nm
W =  3.0 nm: parabolic 1.0191 eV, Kane 0.5886 eV, excess 73.1 %
W =  5.0 nm: parabolic 0.3669 eV, Kane 0.2737 eV, excess 34.0 %
W =  8.0 nm: parabolic 0.1433 eV, Kane 0.1241 eV, excess 15.4 %
W = 10.0 nm: parabolic 0.0917 eV, Kane 0.0831 eV, excess 10.3 %
W = 15.0 nm: parabolic 0.0408 eV, Kane 0.0389 eV, excess 4.8 %
W = 20.0 nm: parabolic 0.0229 eV, Kane 0.0223 eV, excess 2.8 %
Neglected effects for the 5 nm fin (rough inputs):
Split-off energy                       0.33 eV
Three-level Kane model, level          0.2800 eV
Three-level minus simple Kane          6.3 meV
Wall conduction offset                 2.5 eV
Wall band gap                          6.5 eV
Wall mass implied by the same P        0.331 m0
Finite wall, Kane level                0.1485 eV
Finite wall, parabolic level           0.1390 eV
Finite wall, parabolic minus Kane      -9.5 meV
Finite minus hard wall, Kane           -125.2 meV
Wall stiffness at that level, Kane     0.830 1/nm
Wall stiffness there, parabolic        0.560 1/nm
Both wall edges infinitely far, level  0.1697 eV
Fin height                             30 nm
Shift from finite height               6.0 meV
Channel sheet density                  3.0e+12 1/cm^2
Relative permittivity                  13.9
Charge shift, from wall potential      23.0 meV
Band bending, centre above wall        30.3 meV
Gap at 77 K (rough)                    0.80 eV
Shift of level on cooling to 77 K      -12.4 meV
Bulk L valley above Gamma edge         0.55 eV
Bulk L edge above the Kane level       0.276 eV
every check passed
```
